# Errors of plain and robust density fitting for F12 two-electron integrals: a program that tests the result

```python
# Robust density fitting (Hartree atomic units). (p|g|q) = int int p(1) g(r12) q(2).
# p~ = sum_A d_A A is a fit of the density p, Dp = p - p~, |p|^2 = (p|1/r|p).
# plain  = (p~|g|q~);  robust = (p~|g|q) + (p|g|q~) - (p~|g|q~).
# Claims: exact - robust = (Dp|g|Dq); plain error is in general first order unless g is proportional to the metric;
# |exact - robust| <= C_g |Dp||Dq|, C_g = sup k^2|g^(k)|/4pi; f = -exp(-gam r)/gam;
# products of robust integrals have second-order error.
import numpy as np
from scipy.special import erfc
from scipy.linalg import eigh
from scipy.constants import physical_constants, N_A
from pyscf import gto, scf, df, ao2mo
scf.hf.MUTE_CHKFILE = True
KJMOL = physical_constants['Hartree energy'][0]*N_A/1e3
GEM = ['f', 'f/r', 'f^2']

def kernel(name, r, g):
    return {'J': 1/r, 'f': -np.exp(-g*r)/g, 'f/r': -np.exp(-g*r)/(g*r),
            'f^2': np.exp(-2*g*r)/g**2, 'r': r}[name]
def ratio_k(name, k, g):      # derived k^2 g^(k)/(4 pi)
    return {'J': 1+0*k, 'f': -2*k**2/(k**2+g**2)**2, 'f/r': -k**2/(g*(k**2+g**2)),
            'f^2': 4*k**2/(g*(k**2+4*g**2)**2)}[name]
def const(name, g):
    return {'J': 1.0, 'f': 1/(2*g**2), 'f/r': 1/g, 'f^2': 1/(4*g**3)}[name]
SIGN = {'J': 1, 'f': -1, 'f/r': -1, 'f^2': 1}

x, wx = np.polynomial.legendre.leggauss(200); x = 3.5*(x+1); wx = 3.5*wx
k, wk = np.polynomial.legendre.leggauss(400); k = 15*(k+1); wk = 15*wk
def real_int(name, a, b, g):  # unit-charge concentric s Gaussians, real-space quadrature
    a = np.atleast_1d(a)[:, None]; b = np.atleast_1d(b)[None, :]
    mu = a*b/(a+b)
    if name == 'S':
        return (mu/np.pi)**1.5
    r = x/np.sqrt(mu)[..., None]
    return 4/np.sqrt(np.pi)*(kernel(name, r, g)*(wx*x**2*np.exp(-x**2))).sum(-1)
def four_int(name, ph, qh, g):  # Fourier quadrature for spherical functions
    return 2/np.pi*np.sum(wk*ratio_k(name, k, g)*ph*qh)
gauss_k = lambda a: np.exp(-k**2/(4*a))

# ---------- one-centre model ----------
gm = 1.4; aux = np.array([0.5, 1.5, 4.5]); auxk = np.array([gauss_k(a) for a in aux])
fit = lambda a, m='J': np.linalg.solve(real_int(m, aux, aux, gm), real_int(m, aux, a, gm)[:, 0])
def three(name, a, b, dp, dq):
    ex = real_int(name, a, b, gm)[0, 0]
    plain = dp @ real_int(name, aux, aux, gm) @ dq
    rob = dp @ real_int(name, aux, b, gm)[:, 0] + dq @ real_int(name, aux, a, gm)[:, 0] - plain
    return ex, plain, rob
ap, aq = 0.9, 2.6
dp, dq = fit(ap), fit(aq)
ph, qh = gauss_k(ap), gauss_k(aq)
Dp, Dq = ph - dp @ auxk, qh - dq @ auxk
npn, nqn = np.sqrt(four_int('J', Dp, Dp, gm)), np.sqrt(four_int('J', Dq, Dq, gm))
print(f"model: gamma {gm} /bohr; exponents aux {aux.tolist()}, p {ap}, q {aq} /bohr^2")
print("fit coefficients p", np.round(dp, 5), " q", np.round(dq, 5))
print(f"|Dp| {npn:.4e}  |Dq| {nqn:.4e} Eh^1/2")
assert max(abs(four_int('J', a, Dp, gm)) for a in auxk) < 1e-12
print("integrals in a.u. (J: Eh, f: bohr, f/r: 1, f^2: bohr^2)")
for n in ['J'] + GEM:
    ex, pl, rb = three(n, ap, aq, dp, dq)
    dd = four_int(n, Dp, Dq, gm)
    lin_p, lin_q = four_int(n, Dp, qh, gm), four_int(n, ph, Dq, gm)
    assert abs(ex-rb-dd) < 1e-12
    assert abs(ex-pl-(lin_p+lin_q-dd)) < 1e-12
    assert abs(ex-rb) <= const(n, gm)*npn*nqn
    Gq = real_int(n, aux, aq, gm)[:, 0]
    Dw = ratio_k(n, k, gm)*qh - np.linalg.solve(real_int('J', aux, aux, gm), Gq) @ auxk
    assert abs((ex - dp @ Gq) - four_int('J', Dp, Dw, gm)) < 1e-12
    h = 1e-3; e = np.array([0, h, 0])
    fd = (three(n, ap, aq, dp+e, dq)[2] - three(n, ap, aq, dp-e, dq)[2])/(2*h)
    assert abs(fd - four_int(n, auxk[1], Dq, gm)) < 1e-10
    print(f"{n:4s} exact {ex:+.6f} err plain {ex-pl:+.3e} robust {ex-rb:+.3e}"
          f" (Dp|g|Dq) {dd:+.3e} bound {const(n, gm)*npn*nqn:.3e}")

eps = (2e-3, 1e-3)
order = lambda e2: np.log(abs(e2[0]/e2[1]))/np.log(eps[0]/eps[1])
print(f"orders in eps, p = q exponent 1.5(1+eps), eps {eps}")
for n, metric, expect in [('J', 'J', 2), ('f', 'J', 1), ('f/r', 'J', 1), ('f^2', 'J', 1), ('J', 'S', 1)]:
    res = []
    for e in eps:
        a = 1.5*(1+e); d = fit(a, metric); res.append(three(n, a, a, d, d))
    op = order([r[0]-r[1] for r in res]); orb = order([r[0]-r[2] for r in res])
    assert abs(op-expect) < 0.1 and abs(orb-2) < 0.1
    print(f"  kernel {n:4s} metric {metric}: plain {op:.3f} robust {orb:.3f}")
ep, er = [], []
for e in eps:
    a = 1.5*(1+e); d = fit(a); F = three('f', a, a, d, d); K = three('J', a, a, d, d)
    ep.append(F[0]*K[0]-F[1]*K[1]); er.append(F[0]*K[0]-F[2]*K[1])
assert abs(order(ep)-1) < 0.1 and abs(order(er)-2) < 0.1
print(f"  product F*K: plain F {order(ep):.3f} robust F {order(er):.3f}")

def spectrum(name, ex):
    J = real_int('J', ex, ex, gm); s = 1/np.sqrt(np.diag(J)); S = np.outer(s, s)
    return eigh(real_int(name, ex, ex, gm)*S, J*S, eigvals_only=True)
even = 2.0**np.arange(-7, 10)
print(f"eigenvalues of G vs J, {len(even)} exponents {even[0]:.5f}..{even[-1]:.0f} /bohr^2, ratio 2")
for n in GEM:
    ev = SIGN[n]*spectrum(n, even); C = const(n, gm)
    assert ev.min() > -1e-6*C and 0.85*C < ev.max() < C*(1+1e-6)
    print(f"  {n:4s} largest |eig| {ev.max():.5f}  C {C:.5f} a.u.")
r1, r2 = spectrum('r', even), spectrum('r', 2.0**np.arange(-9, 10))
assert abs(r2).max() > 3.99*abs(r1).max() and r1.min() < 0 < r1.max()
print(f"  r12 largest |eig| {abs(r1).max():.1f}, two more diffuse: {abs(r2).max():.1f} bohr^2")

# ---------- kernels as sums of erfc(t r)/r ----------
def rule(g, h=0.2):
    t = g/11*np.exp(h*np.arange(int(np.ceil(np.log(3300/g)/h))+1))
    sl = lambda c: h*4*(c/(2*t))**2/c*((c/(2*t))**2-1)*np.exp(-(c/(2*t))**2)
    u = g/(2*t)
    return t, {'f': -sl(g)/g, 'f/r': -h*2*u**2*np.exp(-u**2)/g, 'f^2': sl(2*g)/g**2}
rr = np.linspace(0.05, 8, 300); worst = 0
for g in (1.0, 1.4):
    t, w = rule(g)
    for n in GEM:
        worst = max(worst, abs(erfc(np.outer(rr, t)) @ w[n] - rr*kernel(n, rr, g)).max())
assert worst < 1e-6
print(f"erfc rule: max error of r*g(r) on the radial grid tested {worst:.1e} a.u.")

# ---------- water ----------
gw, R, ang = 1.0, 1.81, 104.5
sx, cz = R*np.sin(np.radians(ang/2)), R*np.cos(np.radians(ang/2))
mol = gto.M(atom=[('O', (0, 0, 0)), ('H', (sx, 0, cz)), ('H', (-sx, 0, cz))],
            unit='Bohr', basis='cc-pvdz', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-11; mf.kernel(); assert mf.converged
nao, nb, nocc = mol.nao, mol.nbas, mol.nelectron//2
Call = mf.mo_coeff; Cval = Call[:, 1:nocc]; nv = nocc-1
sets = ['cc-pvdz-ri', 'cc-pvtz-ri']
joined = [gto.mole.conc_mol(mol, df.addons.make_auxmol(mol, s)) for s in sets]
probe = gto.M(atom='He 0 0 0', basis={'He': [[0, [0.7, 1.0]], [0, [2.3, 1.0]]]}, verbose=0)
def library(omega):           # erf(omega r)/r integrals; omega = 0 gives 1/r
    for m in [mol, probe] + joined:
        m.set_range_coulomb(omega)
    out = [mol.intor('int2e', aosym='s8'), probe.intor('int2c2e')]
    for m in joined:
        out.append(m.intor('int3c2e', shls_slice=(0, nb, 0, nb, nb, m.nbas)))
        out.append(m.intor('int2c2e', shls_slice=(nb, m.nbas, nb, m.nbas)))
    return out
t, w = rule(gw)
ints = {'J': library(0.0)}
for n in GEM:
    ints[n] = [np.zeros_like(a) for a in ints['J']]
for j, tj in enumerate(t):
    for i, (full, lr) in enumerate(zip(ints['J'], library(tj))):
        short = full - lr
        for n in GEM:
            ints[n][i] += w[n][j]*short
pe = np.array([0.7, 2.3])
for n in GEM:
    ref = real_int(n, pe, pe, gw)/real_int('J', pe, pe, gw)
    assert abs(ints[n][1]/ints['J'][1] - ref).max() < 1e-6
P = nv*nao
exact = {n: np.einsum('abcd,ai,bp,cj,dq->ipjq', ao2mo.restore(1, ints[n][0], nao),
                      Cval, Call, Cval, Call, optimize=True).reshape(P, P) for n in ints}
def W_parts(Y, F, K):
    Y, F, K = (a.reshape(nv, nao, nv, nao) for a in (Y, F, K))
    Yv = Y[:, 1:nocc, :, 1:nocc]
    one = 1.25*np.einsum('iijj->', Yv) - 0.25*np.einsum('jiij->', Yv)
    two = 1.25*np.einsum('ipjq,ipjq->', F, K) - 0.25*np.einsum('jpiq,ipjq->', F, K)
    return one, -two
print(f"water: R {R} bohr, angle {ang} deg, gamma {gw} /bohr, {len(t)} erfc nodes")
print(f"RHF/cc-pVDZ energy {mf.e_tot:.6f} Eh, {nao} orbitals, {nv} valence, {P} products")
Wx = W_parts(exact['f/r'], exact['f'], exact['J'])
print(f"W exact: f/r term {Wx[0]:.6f}, product term {Wx[1]:.6f}, total {sum(Wx):.6f} Eh")
rms = lambda a: np.sqrt(np.mean(a**2))
for s, name in enumerate(sets):
    t3 = {n: np.einsum('abA,ai,bp->ipA', ints[n][2+2*s], Cval, Call, optimize=True).reshape(P, -1)
          for n in ints}
    t2 = {n: ints[n][3+2*s] for n in ints}
    d = np.linalg.solve(t2['J'], t3['J'].T)
    plain = {n: d.T @ t2[n] @ d for n in ints}
    rob = {n: t3[n] @ d + (t3[n] @ d).T - plain[n] for n in ints}
    norm = np.sqrt(np.clip(np.diag(exact['J']-rob['J']), 0, None)); nn = np.outer(norm, norm)
    print(f"{name}: {d.shape[0]} functions, rms |D| {rms(norm):.3e}, max |D| {norm.max():.3e} Eh^1/2")
    for n in ints:
        e_p, e_r = exact[n]-plain[n], exact[n]-rob[n]; b = const(n, gw)*nn
        assert np.all(abs(e_r) <= b + 1e-8)          # 1e-8: rounding through J^-1
        assert (SIGN[n]*np.diag(e_r)).min() > -1e-8
        if n in ('f', 'f^2'):
            assert rms(e_r) < rms(e_p)
        print(f"  {n:4s} rms err plain {rms(e_p):.2e} robust {rms(e_r):.2e} a.u.;"
              f" max err/bound plain {(abs(e_p)/(b+1e-10)).max():.2f}"
              f" robust {(abs(e_r)/(b+1e-10)).max():.2f}")
    for lab, v in (('plain', plain), ('robust', rob)):
        Wf = W_parts(v['f/r'], v['f'], v['J']); tot = sum(Wx)-sum(Wf)
        print(f"  W err {lab}: f/r {1e6*(Wx[0]-Wf[0]):+.1f}, product {1e6*(Wx[1]-Wf[1]):+.1f},"
              f" total {1e6*tot:+.1f} microEh = {tot*KJMOL:+.4f} kJ/mol")
print("all assertions hold")
```

Printed output:

```
model: gamma 1.4 /bohr; exponents aux [0.5, 1.5, 4.5], p 0.9, q 2.6 /bohr^2
fit coefficients p [ 0.44477  0.65706 -0.08617]  q [-0.19343  0.81268  0.36766]
|Dp| 2.3483e-02  |Dq| 3.1312e-02 Eh^1/2
integrals in a.u. (J: Eh, f: bohr, f/r: 1, f^2: bohr^2)
J    exact +0.922633 err plain -6.539e-04 robust -6.539e-04 (Dp|g|Dq) -6.539e-04 bound 7.353e-04
f    exact -0.138420 err plain -2.299e-05 robust +7.458e-05 (Dp|g|Dq) +7.458e-05 bound 1.876e-04
f/r  exact -0.188675 err plain +6.975e-04 robust +3.575e-04 (Dp|g|Dq) +3.575e-04 bound 5.252e-04
f^2  exact +0.029776 err plain -1.695e-04 robust -4.046e-05 (Dp|g|Dq) -4.046e-05 bound 6.699e-05
orders in eps, p = q exponent 1.5(1+eps), eps (0.002, 0.001)
  kernel J    metric J: plain 1.999 robust 1.999
  kernel f    metric J: plain 0.999 robust 1.999
  kernel f/r  metric J: plain 0.995 robust 2.000
  kernel f^2  metric J: plain 0.995 robust 1.999
  kernel J    metric S: plain 0.999 robust 1.999
  product F*K: plain F 1.000 robust F 2.000
eigenvalues of G vs J, 17 exponents 0.00781..512 /bohr^2, ratio 2
  f    largest |eig| 0.24771  C 0.25510 a.u.
  f/r  largest |eig| 0.71389  C 0.71429 a.u.
  f^2  largest |eig| 0.08869  C 0.09111 a.u.
  r12 largest |eig| 665.8, two more diffuse: 2663.2 bohr^2
erfc rule: max error of r*g(r) on the radial grid tested 5.2e-09 a.u.
water: R 1.81 bohr, angle 104.5 deg, gamma 1.0 /bohr, 42 erfc nodes
RHF/cc-pVDZ energy -76.026770 Eh, 24 orbitals, 4 valence, 96 products
W exact: f/r term -3.662830, product term 3.434709, total -0.228121 Eh
cc-pvdz-ri: 84 functions, rms |D| 8.869e-03, max |D| 2.107e-02 Eh^1/2
  J    rms err plain 2.00e-05 robust 2.00e-05 a.u.; max err/bound plain 1.00 robust 1.00
  f    rms err plain 2.11e-05 robust 3.74e-06 a.u.; max err/bound plain 33.41 robust 0.60
  f/r  rms err plain 3.37e-05 robust 1.73e-05 a.u.; max err/bound plain 10.12 robust 1.00
  f^2  rms err plain 1.29e-05 robust 3.35e-06 a.u.; max err/bound plain 18.34 robust 0.73
  W err plain: f/r -520.2, product +411.3, total -108.9 microEh = -0.2859 kJ/mol
  W err robust: f/r -12.1, product +77.4, total +65.3 microEh = +0.1716 kJ/mol
cc-pvtz-ri: 141 functions, rms |D| 3.886e-03, max |D| 8.170e-03 Eh^1/2
  J    rms err plain 3.71e-06 robust 3.71e-06 a.u.; max err/bound plain 1.00 robust 1.00
  f    rms err plain 8.31e-06 robust 6.81e-07 a.u.; max err/bound plain 26.20 robust 0.60
  f/r  rms err plain 9.09e-06 robust 3.15e-06 a.u.; max err/bound plain 9.50 robust 1.00
  f^2  rms err plain 3.70e-06 robust 5.34e-07 a.u.; max err/bound plain 15.81 robust 0.74
  W err plain: f/r -122.8, product -116.2, total -239.0 microEh = -0.6275 kJ/mol
  W err robust: f/r -0.0, product +35.6, total +35.6 microEh = +0.0934 kJ/mol
all assertions hold
```
